Flat-band capacitance of silicon from the linearised Poisson-Boltzmann equation

**1. A capacitance without a depletion layer**

Take a metal gate on 10 nm of SiO2 on p-type silicon with 10¹⁶ acceptors per cm³, at 300 K. The oxide alone has a capacitance of 0.345 µF/cm². Bias the gate so that the silicon bands are flat, with no depletion layer and no net charge anywhere in the silicon. The model derived below gives a capacitance at the gate of 0.146 µF/cm², only 42 % of the oxide value. Something in the silicon acts as a second capacitor in series, although no layer has been emptied of holes.

The depletion approximation cannot describe it. That approximation assigns to a surface potential φ_s an empty layer of width W = √(2ε_s φ_s/(q N_A)) and a capacitance ε_s/W. As φ_s → 0 the width vanishes and the capacitance diverges, so the silicon would drop out of the series connection. The finite answer comes from the thermal spread of the holes:

C_s = ε_s/L_D,  L_D = √(ε_s kT/(q² p0))

Here C_s is the capacitance per area of the silicon alone, ε_s its permittivity, p0 the bulk hole density and L_D the majority-carrier Debye length. Some definitions of the Debye length put a factor 2 inside the root; with such a length the same capacitance reads √2 ε_s/L.

**2. The model and its equation**

The oxide interface is at x = 0 and the silicon fills x > 0. The potential φ(x) is measured from the neutral bulk, q is the positive elementary charge, and u = qφ/kT. The doping is uniform, all acceptors are ionised and immobile, and the carriers are nondegenerate and in equilibrium. Each carrier responds to the mean potential, averaged over the area. Then

p = p0 e^(−u),  n = n0 e^(u)

A positive potential repels holes and attracts electrons. Far from the surface the charge must vanish, so p0 − n0 = N_A. The charge density is therefore

ρ = q(p − n − N_A)
 = q[p0(e^(−u) − 1) − n0(e^(u) − 1)]

and Poisson's equation, ε_s φ'' = −ρ, becomes

ε_s φ'' = −q[p0(e^(−u) − 1) − n0(e^(u) − 1)]

**3. Linearisation**

For |u| ≪ 1, e^(−u) − 1 ≈ −u and e^(u) − 1 ≈ u. The bracket becomes −(p0 + n0)u, and with u = qφ/kT

φ'' = φ/λ²,  1/λ² = q²(p0 + n0)/(ε_s kT)

The two densities add: a positive potential removes holes and brings in electrons, and both changes make the charge more negative. In doped silicon one term dominates. With a rough intrinsic density of 10¹⁰ cm⁻³, the example has n0/p0 = 10⁻¹², so λ = L_D and p0 = N_A for every practical purpose. In intrinsic silicon n0 = p0, and λ = L_D/√2. For n-type silicon the dominant density is n0, which replaces p0 in the linear result. In the nonlinear capacitance formula of part 5, u_s must then also be replaced by −u_s.

The general solution is φ = A e^(−x/L_D) + B e^(x/L_D). In silicon many Debye lengths thick, φ must vanish in the bulk, so B = 0 and

φ = φ_s e^(−x/L_D)

**4. Charge and capacitance**

The charge per area in the silicon is the integral of ρ = −ε_s φ'':

Q_s = −ε_s ∫₀^∞ φ'' dx
 = −ε_s[φ'(∞) − φ'(0)]
 = ε_s φ'(0)

because the field vanishes in the bulk. From the exponential, φ'(0) = −φ_s/L_D, so

Q_s = −ε_s φ_s/L_D

The gate carries the opposite charge, and a positive gate charge raises φ_s. The silicon capacitance is defined accordingly:

C_s = −dQ_s/dφ_s = ε_s/L_D

This looks like a parallel-plate formula for a geometrical reason. The induced charge density is proportional to e^(−x/L_D), and its mean depth is

∫₀^∞ x e^(−x/L_D) dx / ∫₀^∞ e^(−x/L_D) dx = L_D²/L_D = L_D

The added charge sits on average one Debye length inside the silicon. It is a small change in hole density spread through material that still contains nearly all its holes.

If a neutral contact holds φ = 0 at a finite depth W, the solution is instead

φ = φ_s sinh((W − x)/L_D)/sinh(W/L_D)

Its surface slope is −(φ_s/L_D) coth(W/L_D). The field at the surface ends on charge in the silicon and on the contact together, and the capacitance is (ε_s/L_D) coth(W/L_D). For W ≫ L_D the factor tends to 1. For W ≪ L_D it tends to L_D/W and the capacitance to ε_s/W, that of a simple dielectric slab.

**5. What linearisation discards**

The nonlinear equation shows how close to flat band one must be. With n0 neglected,

u'' = (1 − e^(−u))/L_D²

Multiply by u'. The left side is the derivative of u'²/2 and the right side that of (u + e^(−u))/L_D². Integrate from x to the bulk, where u = u' = 0 and u + e^(−u) = 1:

u'² = (2/L_D²)(e^(−u) + u − 1)

The potential decays towards zero, so u' has the sign opposite to u. The dimensionless surface field F = −L_D u'(0) is then

F(u_s) = sgn(u_s) √(2(e^(−u_s) + u_s − 1))

Since Q_s = ε_s φ'(0) = −(ε_s kT/(q L_D)) F and dφ_s = (kT/q) du_s, the capacitance is C_s = (ε_s/L_D) dF/du_s. Differentiating F² = 2(e^(−u_s) + u_s − 1) gives 2F dF/du_s = 2(1 − e^(−u_s)), hence

C_s L_D/ε_s = (1 − e^(−u_s))/F(u_s)

For small u_s, the numerator is u_s(1 − u_s/2 + u_s²/6 − …). Also

F² = u_s²(1 − u_s/3 + u_s²/12 − …)

Using 1/√(1 + z) = 1 − z/2 + 3z²/8 with z = −u_s/3 + u_s²/12,

1/F = (1/u_s)[1 + u_s/6 + u_s²(−1/24 + 1/24) + …]

The quadratic terms cancel. Multiplying by the numerator,

C_s L_D/ε_s = 1 + u_s(1/6 − 1/2) + u_s²(1/6 − 1/12) + …
 = 1 − u_s/3 + u_s²/12 + …

At u_s = 0 this is 1. The linear equation therefore gives the exact flat-band value of this mean-field model; the approximation concerns the range around flat band.

The same formula joins the familiar regimes. For u_s ≫ 1, but before electrons matter, e^(−u_s) is negligible and

C_s ≈ ε_s/(L_D √(2(u_s − 1)))

This is ε_s/W with a depletion width in which φ_s is replaced by φ_s − kT/q. For large negative u_s the exponential dominates, and C_s ≈ (ε_s/L_D) e^(|u_s|/2)/√2: holes accumulate near the surface and the capacitance rises steeply. Nondegenerate statistics eventually fail there.

**6. The gate terminal**

Let V_G be the gate voltage and C_ox = ε_ox/t_ox. The gate is a metal, so the potential does not drop inside it. Then

V_G = V_FB + φ_s − Q_s/C_ox

The flat-band voltage V_FB contains the work-function difference and any fixed oxide charge. These are constants, so they shift the bias at which flat band occurs but vanish on differentiation. The measured charge change is −dQ_s, and

1/C_FB = dV_G/(−dQ_s) = 1/C_s + 1/C_ox = L_D/ε_s + t_ox/ε_ox

A small error in C_s reaches the terminal reduced. At fixed C_ox, differentiation gives dC_FB/C_FB² = dC_s/C_s², or

dC_FB/C_FB = (C_FB/C_s)(dC_s/C_s)

**7. The example in numbers**

The relative permittivities are taken as 11.7 for silicon and 3.9 for SiO2. Thus ε_s = 1.036 × 10⁻¹² F/cm. At 300 K, kT/q = 25.85 mV, and q N_A = 1.602 × 10⁻³ C/cm³. Therefore

L_D² = (1.036 × 10⁻¹²)(0.02585)/(1.602 × 10⁻³) cm²
 = 1.67 × 10⁻¹¹ cm²

L_D = 4.09 × 10⁻⁶ cm = 40.9 nm

C_s = 1.036 × 10⁻¹²/(4.09 × 10⁻⁶) F/cm² = 0.253 µF/cm²

A finite-volume solution of the full nonlinear equation, differentiated numerically with respect to gate charge about flat band, also gives 0.253 µF/cm². With C_ox = 0.345 µF/cm²,

C_FB = (0.253 × 0.345)/(0.253 + 0.345) = 0.146 µF/cm²

The opening number is now accounted for. In series, 40.9 nm of silicon counts as 40.9 × 3.9/11.7 = 13.6 nm of SiO2, more than the real oxide.

At fixed temperature C_s grows as √N_A:

- 10¹⁵ cm⁻³: L_D = 129 nm, C_s = 0.080 µF/cm²
- 10¹⁶ cm⁻³: L_D = 40.9 nm, C_s = 0.253 µF/cm²
- 10¹⁷ cm⁻³: L_D = 12.9 nm, C_s = 0.801 µF/cm²

**8. Bias error and signal size**

A surface potential of 10 mV means u_s = 0.387. The closed formula of part 5 gives C_s lower by 11.7 % at +10 mV and higher by 14.2 % at −10 mV, relative to flat band. At the gate the first change is multiplied by roughly C_FB/C_s = 0.58, which leaves about 7 %. An error of 10 mV in the surface potential taken as flat band thus outweighs the wall and correlation effects estimated in parts 9 and 10.

A symmetric signal is more forgiving. Integrating the expansion of dF/du_s gives F = u_s − u_s²/6 + u_s³/36. The charge difference between +u_s and −u_s, divided by the potential difference, is proportional to

[F(u_s) − F(−u_s)]/(2u_s) = 1 + u_s²/36

The quadratic term of F has cancelled. For a surface potential swinging between −10 and +10 mV the excess is 0.42 %.

**9. Holes at a hard wall**

The classical model lets holes sit right against the oxide. Their wavefunctions must nearly vanish there. For a hard wall the standing waves have density 2 sin²(kx) relative to the bulk, with thermal weight e^(−k²λ_th²/4π), where λ_th = h/√(2πmkT). Since 2 sin²(kx) = 1 − cos(2kx), and the Gaussian average of the cosine is e^(−4πx²/λ_th²), the density at zero potential is p0 g(x) with

g = 1 − e^(−4πx²/λ_th²)

The missing holes amount to an empty layer of thickness

d = ∫₀^∞ (1 − g) dx = λ_th/4

With a rough mass of 0.3 electron masses normal to the wall, λ_th = 7.9 nm and d = 1.96 nm.

To estimate the effect on C_s, take p = p0 g e^(−u), a local approximation. Then u'' = (1 − g e^(−u))/L_D². The bands are no longer flat at zero gate charge, and this zero-charge state replaces flat band. To first order in d/L_D its potential obeys

u'' = [(1 − g) + u]/L_D²,  u'(0) = 0

The narrow term 1 − g raises the slope from zero to d/L_D² across the layer. The decaying solution with that slope is

u0 = −(d/L_D) e^(−x/L_D)

Uncompensated acceptors at the wall make the potential negative and draw in extra holes, spread over a depth of about one Debye length.

A small added potential v obeys v'' = [1/L_D² + δ(x)]v, where to first order

δ = [−(1 − g) − u0]/L_D²

Let v0 = e^(−x/L_D), which obeys v0'' = v0/L_D². Then v0 v'' − v v0'' = δ v0 v. The left side is the derivative of v0 v' − v v0', so integration from 0 to ∞ gives

−v'(0) − v(0)/L_D = ∫₀^∞ δ v0 v dx

Divide by v(0), and replace v/v(0) by v0 in the small integral:

−v'(0)/v(0) = 1/L_D + ∫₀^∞ δ e^(−2x/L_D) dx
 = 1/L_D + (1/L_D²)(−d + d/3)

The capacitance is ε_s times this ratio, so its relative change is −(2/3)d/L_D. Missing screening at the wall costs d/L_D, and the induced accumulation returns a third of it. The estimate is −3.2 %; a finite-volume solution of the nonlinear equation with the factor g gives −3.1 %. As long as d ≪ L_D, the effect grows with doping as √N_A, because d is fixed by mass and temperature while L_D shrinks.

**10. Correlation between holes**

A cube of side L_D contains on average 0.68 holes. The screening cloud is therefore a statistical average, and the mean-field assumption deserves an estimate. In Debye-Hückel theory a hole in a uniform background has the screened potential q e^(−r/L_D)/(4πε_s r). Subtracting its bare potential and letting r → 0 leaves −q/(4πε_s L_D) at the hole itself. Building up the charge from 0 to q against a potential proportional to the charge gives half the final product:

μ_corr = −q²/(8πε_s L_D) = −kT l_B/(2L_D)

with l_B = q²/(4πε_s kT) = 4.8 nm. Since 1/L_D ∝ √p, the chemical potential μ = kT ln p + μ_corr + constant has

dμ/d(ln p) = kT[1 − l_B/(4L_D)]

The hole density responds more strongly to potential by the inverse of the bracket. As C_s varies as the square root of that response, it is multiplied by [1 − l_B/(4L_D)]^(−1/2), an increase of 1.5 %. This is a bulk estimate and gives only a rough size: correlations extend over about L_D, the same distance over which the potential varies, and the random positions of the acceptors are ignored. The oxide is left out as well. Its permittivity is lower than that of silicon, so a hole much nearer to it than the oxide thickness is repelled by its own image charge. The metal gate behind the oxide, in contrast, attracts the hole. The net effect on C_s is not estimated here, so the size and even the sign of the complete correction remain open.

**11. Dopants and statistics**

Let f be the ionised fraction of the boron. If acceptor occupation follows the potential, N_A⁻ = N_A/(1 + p/p₁), where p₁ is fixed by the level energy and temperature. Then f = 1/(1 + p0/p₁), and

dN_A⁻/d(ln p) = −N_A f(1 − f)

d(p − N_A⁻)/d(ln p) = N_A f + N_A f(1 − f) = N_A f(2 − f)

This replaces N_A in the screening length. A 45 meV level of degeneracy 4 and a valence-band density of 3 × 10¹⁹ cm⁻³, all rough values, give f = 0.9925 from bulk neutrality. The change of C_s is −0.003 % if occupation follows the signal and −0.4 % if it is frozen. Charge exchange with the acceptors almost makes up for the missing free holes.

Fermi-Dirac statistics change C_s by −0.006 %. The first correction to p = N_v z, with z = e^η and η the reduced Fermi level, is p = N_v(z − z²/2^(3/2)). Hence (1/p)dp/dη = 1 − z/2^(3/2), and its square root gives the relative change −p0/(2^(5/2) N_v).

**12. Frequency and interface traps**

The holes must rearrange within a signal period. In a uniform material of conductivity σ, drift alone makes charge decay as ∂ρ/∂t = −σρ/ε_s, with time constant ε_s/(q p0 µ_h). A rough mobility µ_h of 400 cm²/Vs gives 1.6 ps. Diffusion makes charge variations over distances near L_D decay faster still. At 1 MHz the product of angular frequency and this time is 10⁻⁵, so the holes follow the local potential almost in equilibrium. The series resistance of the wafer and its contacts is a separate limit on the measurement.

Interface traps that follow the signal store charge at the same surface potential. They add a capacitance q²D_it in parallel with C_s, where D_it is their density per area and energy. For a rough 10¹⁰ cm⁻² eV⁻¹ the addition is 0.6 % of C_s; at ten times that density it would be 6 %.

**13. Beside a real capacitor**

The doping and oxide thickness are roughly those of a silicon test capacitor; the gate insulators of advanced logic transistors are much thinner. For the test capacitor the separate estimates put the wall effect near −3 %, hole correlation, without image charges, near +1.5 % and traps, at 10¹⁰ cm⁻² eV⁻¹, below 1 % of C_s. They rest on different approximations and should not be summed into a corrected value. Real wafers also depart from uniform doping, since a growing oxide takes up boron from the silicon surface. If the density were 20 % lower throughout several Debye lengths, C_s would fall by 1 − √0.8, or about 11 %. Conversely, a doping inferred from C_s varies as C_s², so a small relative error in C_s is doubled. The instrument measures C_FB, however, and by part 6 a small relative error there is first multiplied by C_s/C_FB = 1.73, even if C_ox is known exactly. An error of 1 % in C_FB thus becomes about 3.5 % in the doping. The oxide is under little stress near flat band: without oxide charge its field is zero at flat band and 0.007 MV/cm at φ_s = +10 mV, so breakdown and field-driven tunnelling do not enter there. A sweep far into accumulation, as used to find C_ox, puts a much larger field across the oxide.

Numerical values quoted here were computed with a short program.
